# Time for low-pressure nitrogen to deliver one monolayer's worth of molecules: verification in Python

```python
# Result under test: a gas at pressure p and temperature T strikes a surface
# with flux J = p / sqrt(2 pi m k T), so N_s molecules per area arrive in
# t = N_s / J. For N2 at 1e-4 Pa and 300 K, N_s = 1e15 cm^-2: t is about 3.5 s.
# m: mass of a molecule, k: Boltzmann constant, n: number density,
# v: velocity component towards the surface, s0: sticking on an empty site.
# SI units inside the program; areal quantities are printed per cm^2,
# the N2 flux also per m^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k
u = const.atomic_mass
pressure = 1.0e-4
temperature = 300.0
mass_number_n2 = 28.014
mass_number_water = 18.015
mass = mass_number_n2 * u
target = 1.0e15 * 1.0e4          # molecules per m^2
rng = np.random.default_rng(12345)


def flux_formula(p, T, m):
    return p / np.sqrt(2 * np.pi * m * k * T)


def half_moment(power, T, m):
    """Integral of v^power f(v) over v > 0, by quadrature."""
    width = np.sqrt(k * T / m)

    def integrand(v):
        weight = np.exp(-0.5 * (v / width) ** 2)
        return v ** power * weight / (width * np.sqrt(2 * np.pi))
    return quad(integrand, 0, 12 * width, epsabs=0, epsrel=1e-10)[0]


def flux_quadrature(p, T, m):
    """Flux from the definition; density from the momentum transfer."""
    density = p / (2 * m * half_moment(2, T, m))
    return density * half_moment(1, T, m)


# Main result
flux = flux_formula(pressure, temperature, mass)
time = target / flux
density = pressure / (k * temperature)
mean_speed = np.sqrt(8 * k * temperature / (np.pi * mass))
assert abs(time - 3.5) < 0.05

# Flux and pressure integrals, also for another temperature and mass
water_mass = mass_number_water * u
for T, m in [(300.0, mass), (310.0, mass), (600.0, mass),
             (300.0, water_mass)]:
    assert np.isclose(flux_quadrature(pressure, T, m),
                      flux_formula(pressure, T, m), rtol=1e-8)
    assert np.isclose(2 * m * half_moment(2, T, m), k * T, rtol=1e-8)

# Free particles in a box with elastic walls: count hits on one wall
count = 400000
box_length = 1.0
duration = 0.05
sigma = np.sqrt(k * temperature / mass)
velocities = rng.normal(0.0, sigma, (count, 3))
start = rng.uniform(0.0, box_length, count)
vz = velocities[:, 2]
# Reflections are unfolded: the wall recurs at every even multiple of length
unfolded = start + vz * duration
hits = np.abs(np.floor(unfolded / (2 * box_length)))
momentum = np.sum(2 * mass * np.abs(vz) * hits)
flux_counted = pressure * np.sum(hits) / momentum
time_counted = target / flux_counted
# Statistical error: about 0.1 per cent in the flux, 0.2 per cent in pV/N
assert abs(flux_counted / flux - 1) < 0.01
energy_counted = momentum * box_length / (duration * count)   # pV/N
assert abs(energy_counted / (k * temperature) - 1) < 0.01

# Mean speed, the factor 1/4, and the relative speed of two molecules
speeds = np.linalg.norm(velocities, axis=1)
partners = rng.normal(0.0, sigma, (count, 3))
relative = np.linalg.norm(velocities - partners, axis=1)
assert abs(speeds.mean() / mean_speed - 1) < 0.005
assert abs(np.maximum(vz, 0).mean() / speeds.mean() - 0.25) < 0.002
speed_ratio = relative.mean() / speeds.mean()
assert abs(speed_ratio - np.sqrt(2)) < 0.01

# Sticking on empty sites only: random throws, as many as there are sites
sites = 1000000
coverages = {}
thrown_coverages = {}
for s0 in (1.0, 0.1):
    coverages[s0] = 1 - np.exp(-s0 * flux * time / target)
    landing = rng.integers(0, sites, sites)
    able = rng.random(sites) < s0
    thrown_coverages[s0] = np.unique(landing[able]).size / sites
    assert abs(thrown_coverages[s0] - coverages[s0]) < 0.003

# Evaporator with rough typical values
chamber_volume = 0.05
chamber_width = 0.5
growth_rate = 1.0e-9
film_density = 2700.0
aluminium_mass_number = 26.982
diameter = 0.37e-9
metal_flux = growth_rate * film_density / (aluminium_mass_number * u)
column = target / density
chamber_molecules = density * chamber_volume
free_path = 1 / (np.sqrt(2) * np.pi * diameter ** 2 * density)
assert free_path > 10 * chamber_width
assert column > 10 * chamber_width
thermal_wave = const.h / np.sqrt(2 * np.pi * mass * k * temperature)
degeneracy = density * thermal_wave ** 3
nonideality = density * 2 * np.pi * diameter ** 3 / 3
assert degeneracy < 1e-6 and nonideality < 1e-6
time_warm = target / flux_formula(pressure, 310.0, mass)
time_water = target / flux_formula(pressure, temperature, water_mass)
gauge_error = 0.20
time_high = target / flux_formula(pressure * (1 + gauge_error),
                                  temperature, mass)
time_low = target / flux_formula(pressure * (1 - gauge_error),
                                 temperature, mass)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Pressure", pressure, "Pa")
show("Pressure, converted", pressure / const.torr, "Torr")
show("Temperature", temperature, "K")
show("Molecular mass of N2", mass_number_n2, "u", 5)
show("Molecular mass of N2, converted", mass, "kg")
show("Boltzmann constant", k, "J/K", 7)
show("Thermal energy kT", k * temperature, "J")
show("2 pi m k T", 2 * np.pi * mass * k * temperature, "kg^2 m^2/s^2")
show("sqrt(2 pi m k T)", np.sqrt(2 * np.pi * mass * k * temperature),
     "kg m/s")
show("Number density", density, "m^-3")
show("Mean speed", mean_speed, "m/s")
show("Flux", flux, "m^-2 s^-1")
show("Flux, converted", flux / 1e4, "cm^-2 s^-1")
show("Target dose", target / 1e4, "cm^-2")
show("Delivery time, formula", time, "s")
show("Delivery time, quadrature",
     target / flux_quadrature(pressure, temperature, mass), "s")
show("Particles in the counted box", count, "", 6)
show("Delivery time, counted wall hits", time_counted, "s", 3)
show("pV/N over kT, counted", energy_counted / (k * temperature))
show("Relative over mean speed, sampled", speed_ratio)
for s0 in (1.0, 0.1):
    show(f"Coverage at delivery time, s0 = {s0}, law", coverages[s0],
         "", 3)
    show(f"Coverage at delivery time, s0 = {s0}, throws",
         thrown_coverages[s0], "", 3)
show("Aluminium growth rate (rough)", growth_rate * 1e9, "nm/s")
show("Aluminium density (rough)", film_density / 1000, "g/cm^3")
show("Aluminium atom flux", metal_flux / 1e4, "cm^-2 s^-1", 3)
show("N2 molecules arriving per Al atom", flux / metal_flux, "", 2)
show("Chamber volume (rough)", chamber_volume * 1000, "litre")
show("Chamber width (rough)", chamber_width, "m")
show("Molecules in the whole chamber", chamber_molecules, "", 3)
show("Area that they could supply with the dose",
     chamber_molecules / target * 1e4, "cm^2", 3)
show("Gas column holding the dose", column, "m", 3)
show("N2 diameter (rough)", diameter * 1e9, "nm")
show("Mean free path", free_path, "m", 2)
show("Mean free path over chamber width", free_path / chamber_width,
     "", 2)
show("Gauge error assumed", gauge_error * 100, "per cent")
show("Time if true pressure is higher by this", time_high, "s", 3)
show("Time if true pressure is lower by this", time_low, "s", 3)
show("Time at 310 K, same pressure", time_warm, "s")
show("Change of time from 300 to 310 K", (time_warm / time - 1) * 100,
     "per cent", 2)
show("Molecular mass of water", mass_number_water, "u", 5)
show("Time for water vapour, same pressure", time_water, "s", 3)
show("Non-ideality, hard-sphere estimate", nonideality, "", 2)
show("Degeneracy, density times wavelength cubed", degeneracy, "", 2)
print("all good")
```

It prints:

```
Pressure: 0.0001 Pa
Pressure, converted: 7.501e-07 Torr
Temperature: 300 K
Molecular mass of N2: 28.014 u
Molecular mass of N2, converted: 4.652e-26 kg
Boltzmann constant: 1.380649e-23 J/K
Thermal energy kT: 4.142e-21 J
2 pi m k T: 1.211e-45 kg^2 m^2/s^2
sqrt(2 pi m k T): 3.479e-23 kg m/s
Number density: 2.414e+16 m^-3
Mean speed: 476.2 m/s
Flux: 2.874e+18 m^-2 s^-1
Flux, converted: 2.874e+14 cm^-2 s^-1
Target dose: 1e+15 cm^-2
Delivery time, formula: 3.479 s
Delivery time, quadrature: 3.479 s
Particles in the counted box: 400000
Delivery time, counted wall hits: 3.48 s
pV/N over kT, counted: 0.9983
Relative over mean speed, sampled: 1.416
Coverage at delivery time, s0 = 1.0, law: 0.632
Coverage at delivery time, s0 = 1.0, throws: 0.632
Coverage at delivery time, s0 = 0.1, law: 0.0952
Coverage at delivery time, s0 = 0.1, throws: 0.095
Aluminium growth rate (rough): 1 nm/s
Aluminium density (rough): 2.7 g/cm^3
Aluminium atom flux: 6.03e+15 cm^-2 s^-1
N2 molecules arriving per Al atom: 0.048
Chamber volume (rough): 50 litre
Chamber width (rough): 0.5 m
Molecules in the whole chamber: 1.21e+15
Area that they could supply with the dose: 1.21 cm^2
Gas column holding the dose: 414 m
N2 diameter (rough): 0.37 nm
Mean free path: 68 m
Mean free path over chamber width: 1.4e+02
Gauge error assumed: 20 per cent
Time if true pressure is higher by this: 2.9 s
Time if true pressure is lower by this: 4.35 s
Time at 310 K, same pressure: 3.537 s
Change of time from 300 to 310 K: 1.7 per cent
Molecular mass of water: 18.015 u
Time for water vapour, same pressure: 2.79 s
Non-ideality, hard-sphere estimate: 2.6e-12
Degeneracy, density times wavelength cubed: 1.7e-16
all good
```
